**Top valence-band gap of a zincblende film under (001) strain**

The program tests the gap \(|D|\), with \(D=(x+\Delta-R)/2\) and \(R=\sqrt{x^2-2x\Delta/3+\Delta^2}\). Here \(x\) is the strain splitting between the \(X,Y\) orbitals and the \(Z\) orbital, and \(\Delta\) is the unstrained spin-orbit splitting. It asserts that the formulas for the levels, the gap and the \(Z\) weight agree with direct diagonalization of the six-state matrix for both signs of strain. It also asserts the bound \(2\Delta/3\) in compression, the growth in tension and the leading corrections to both limits. Further assertions compare the free-surface strain with energy minimization and the hard-wall film formula with a finite-difference calculation. For rough cubic GaN parameters at 0.5% strain, the gaps are about 10 meV in compression and 57 meV in tension, with a saturation value of about 11 meV. It also sizes confinement, thermal energy, exciton binding, the effect of changing \(\Delta\), and the thickness at which perfect 60° misfit dislocations become favourable in an isotropic force balance.

## Program and output

```python
"""
Zone-centre valence bands of a zincblende film under (001) biaxial strain.
Result under test: the gap between the top two Kramers doublets is |D|,
    D = (x + Delta - R)/2,  R = sqrt(x^2 - 2 x Delta/3 + Delta^2),
which tends to 2 Delta/3 in compression and grows without bound in tension.
x     : energy of the X,Y orbitals minus that of Z, from strain alone
Delta : spin-orbit splitting of the unstrained crystal
b     : tetragonal deformation potential (negative in the usual convention)
strain: in-plane strain, negative in compression; the film surface is free
Energies are in meV and lengths in nm unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

# Rough typical parameters of cubic GaN
DELTA = 17.0
B_DEF = -2000.0
A_DEF = -1000.0          # hydrostatic potential; must cancel from every gap
C11, C12 = 290.0, 155.0  # GPa
LATTICE = 0.45
GAMMA1, GAMMA2 = 2.7, 0.75
M_ELECTRON, M_HOLE, EPS_R = 0.19, 0.80, 9.7
THICKNESS = 15.0
STRAIN = 0.005
MEV = 1e-3 * const.e
HBAR2_M0 = const.hbar**2 / const.m_e / MEV * 1e18   # meV nm^2

# Matrices from their definitions; basis order is orbital (X,Y,Z) times spin
levi = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[i, j, k], levi[j, i, k] = 1.0, -1.0
L_OPS = [-1j * levi[:, :, k] for k in range(3)]
PAULI = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
L_DOT_SIGMA = sum(np.kron(L_OPS[k], PAULI[k]) for k in range(3))
Z_PROJECTOR = np.kron(np.diag([0.0, 0.0, 1.0]), np.eye(2))


def normal_strain(strain):
    return -2 * C12 / C11 * strain


def orbital_splitting(strain, b=B_DEF):
    return 3 * b * (strain - normal_strain(strain))


def hamiltonian(strain, b=B_DEF, delta=DELTA):
    l_pot, m_pot = A_DEF + 2 * b, A_DEF - b
    e = np.array([strain, strain, normal_strain(strain)])
    orbital = l_pot * e + m_pot * (e.sum() - e)
    return np.kron(np.diag(orbital), np.eye(2)) + delta / 3 * L_DOT_SIGMA


def numerical_gap(strain, b=B_DEF, delta=DELTA):
    levels = np.linalg.eigvalsh(hamiltonian(strain, b, delta))
    return levels[5] - levels[3]


def root_r(x, delta=DELTA):
    return np.sqrt(x**2 - 2 * x * delta / 3 + delta**2)


def signed_gap(x, delta=DELTA):
    return (x + delta - root_r(x, delta)) / 2


def z_weight(x, delta=DELTA):
    return (1 - (x - delta / 3) / root_r(x, delta)) / 2


limit = 2 * DELTA / 3

# Free-surface strain from minimization of the cubic elastic energy
def elastic_energy(ezz, strain):
    return (C11 / 2 * (2 * strain**2 + ezz**2)
            + C12 * (strain**2 + 2 * strain * ezz))


for s in (-1.0, 0.7):   # energy is quadratic, so the scale of strain is free
    found = minimize_scalar(elastic_energy, args=(s,)).x
    assert abs(found - normal_strain(s)) < 1e-6

# Unstrained crystal: a quartet above a doublet, separated by Delta
free = np.linalg.eigvalsh(hamiltonian(0.0))
assert np.allclose(free - free[5], [-DELTA, -DELTA, 0, 0, 0, 0], atol=1e-10)

# All three doublets, the gap and the orbital weight against diagonalization
for s in (-0.05, -0.02, -0.005, -0.001, 0.001, 0.005, 0.02, 0.05):
    x = orbital_splitting(s)
    levels, vectors = np.linalg.eigh(hamiltonian(s))
    e_xy = A_DEF * (2 * s + normal_strain(s)) + x / 3
    heavy = DELTA / 3
    plus = (-x - DELTA / 3 + root_r(x)) / 2
    minus = (-x - DELTA / 3 - root_r(x)) / 2
    order = [minus, plus, heavy] if s < 0 else [minus, heavy, plus]
    assert np.allclose(levels - e_xy, np.repeat(order, 2), atol=1e-9)
    assert abs(numerical_gap(s) - abs(signed_gap(x))) < 1e-9
    pair = vectors[:, 2:4] if s < 0 else vectors[:, 4:6]
    weight = np.trace(pair.conj().T @ Z_PROJECTOR @ pair).real / 2
    assert abs(weight - z_weight(x)) < 1e-9
    ds = 1e-6
    slope = ((numerical_gap(s + ds) - numerical_gap(s - ds))
             / (orbital_splitting(s + ds) - orbital_splitting(s - ds)))
    assert abs(slope * np.sign(x) - weight) < 1e-5

# Bounds, monotonic growth and asymptotic laws from diagonalization alone
grid = np.geomspace(1e-4, 10.0, 60)
compressed = np.array([numerical_gap(-s) for s in grid])
stretched = np.array([numerical_gap(s) for s in grid])
assert np.all(np.diff(compressed) > 0) and np.all(compressed < limit)
assert np.all(np.diff(stretched) > 0)
assert np.all(stretched >= 2 * np.abs(orbital_splitting(grid)) / 3)
x_big = orbital_splitting(-10.0)
coefficient = 2 * DELTA**2 / 9
assert abs((limit - numerical_gap(-10.0)) * x_big / coefficient - 1) < 1e-3
excess = numerical_gap(10.0) - (x_big - DELTA / 3)
assert abs(excess * x_big / coefficient - 1) < 1e-3
x_tiny = orbital_splitting(-1e-6)
assert abs(numerical_gap(-1e-6) / x_tiny - 2 / 3) < 1e-3

# Spin-orbit coupling restricted to X and Y gives the saturation value
xy_levels = np.linalg.eigvalsh(DELTA / 3 * L_DOT_SIGMA[:4, :4])
assert abs(xy_levels[3] - xy_levels[0] - limit) < 1e-10

# Opposite sign of b exchanges compression and tension
assert abs(numerical_gap(10.0, b=-B_DEF) - limit) < 0.01
assert numerical_gap(-10.0, b=-B_DEF) > 1000 * limit

# Strain at which 90 percent of the limit is reached
fraction = 0.9
x90 = DELTA * (2 * fraction / 3 - 1 / 3 + 1 / (3 * (1 - fraction)))
strain90 = brentq(lambda s: numerical_gap(-s) - fraction * limit, 1e-5, 0.5)
assert abs(orbital_splitting(-strain90) / x90 - 1) < 1e-7

# Hard-wall film by finite differences, in blocks of fixed J_z
basis = np.zeros((6, 3), complex)
basis[[0, 2], 0] = np.array([-1, -1j]) / np.sqrt(2)   # L_z=1, spin up
basis[[1, 3], 1] = np.array([-1, -1j]) / np.sqrt(2)   # L_z=1, spin down
basis[4, 2] = 1.0                                     # Z, spin up
points = 250
step = THICKNESS / (points + 1)
k_squared = (2 * np.eye(points) - np.eye(points, k=1)
             - np.eye(points, k=-1)) / step**2
inverse_mass = np.array([GAMMA1 - 2 * GAMMA2] * 2 + [GAMMA1 + 4 * GAMMA2])
x_confine = 3 * GAMMA2 * HBAR2_M0 * np.pi**2 / THICKNESS**2
hh_spacing = (3 * (GAMMA1 - 2 * GAMMA2) * HBAR2_M0 * np.pi**2
              / (2 * THICKNESS**2))
film_gap = {}
for s in (-STRAIN, STRAIN):
    h_full = hamiltonian(s)
    h_small = basis.conj().T @ h_full @ basis
    assert np.allclose(h_full @ basis, basis @ h_small, atol=1e-9)
    assert np.allclose(h_small[0, 1:], 0, atol=1e-9)
    h_film = (np.kron(h_small, np.eye(points))
              - HBAR2_M0 / 2 * np.kron(np.diag(inverse_mass), k_squared))
    heavy_film = np.linalg.eigvalsh(h_film[:points, :points])
    mixed_film = np.linalg.eigvalsh(h_film[points:, points:])
    film_gap[s] = heavy_film[-1] - mixed_film[-1]
    predicted = signed_gap(orbital_splitting(s) + x_confine)
    assert abs(film_gap[s] - predicted) < 2e-3   # grid error of k squared
    assert abs(heavy_film[-1] - heavy_film[-2] - hh_spacing) < 5e-3

# Isotropic force balance on a 60-degree misfit dislocation
poisson = C12 / (C11 + C12)
burgers = LATTICE / np.sqrt(2)


def net_force(h):   # in units of the shear modulus
    pull = 2 * (1 + poisson) / (1 - poisson) * STRAIN * burgers / 2 * h
    line = (burgers**2 * (1 - poisson / 4) / (4 * np.pi * (1 - poisson))
            * (np.log(h / burgers) + 1))
    return pull - line


critical = brentq(net_force, burgers, 1000.0)
assert THICKNESS < critical

reduced = M_ELECTRON * M_HOLE / (M_ELECTRON + M_HOLE)
rydberg = const.physical_constants["Rydberg constant times hc in eV"][0]
exciton = 1000 * rydberg * reduced / EPS_R**2
thermal = const.k * 300 / MEV
x_c = orbital_splitting(-STRAIN)
x_t = orbital_splitting(STRAIN)

print("INPUTS: rough typical values for cubic GaN")
print(f"spin-orbit splitting Delta = {DELTA:.1f} meV")
print(f"deformation potential b = {B_DEF/1000:.2f} eV")
print(f"C11, C12 = {C11:.0f}, {C12:.0f} GPa")
print(f"lattice constant = {LATTICE:.2f} nm")
print(f"Luttinger gamma1, gamma2 = {GAMMA1:.2f}, {GAMMA2:.2f}")
print(f"electron, hole mass = {M_ELECTRON:.2f}, {M_HOLE:.2f} m0")
print(f"relative permittivity = {EPS_R:.1f}")
print(f"film thickness = {THICKNESS:.1f} nm")
print(f"strain magnitude = {100*STRAIN:.2f} %")
print("BULK RESULTS")
print(f"normal strain in compression = {100*normal_strain(-STRAIN):.3f} %")
print(f"x in compression = {x_c:.2f} meV; x/Delta = {x_c/DELTA:.2f}")
print(f"R in compression = {root_r(x_c):.2f} meV")
print(f"R in tension = {root_r(x_t):.2f} meV")
print(f"gap in compression = {numerical_gap(-STRAIN):.2f} meV")
print(f"gap in tension = {numerical_gap(STRAIN):.2f} meV")
print(f"saturation value 2 Delta/3 = {limit:.2f} meV")
print(f"fraction of limit reached = {numerical_gap(-STRAIN)/limit:.3f}")
print(f"Z weight of E+ band, compression = {z_weight(x_c):.4f}")
print(f"Z weight of E+ band, tension = {z_weight(x_t):.4f}")
print(f"x/Delta for 90 % of limit = {x90/DELTA:.2f}")
print(f"compression for 90 % of limit = {100*strain90:.3f} %")
print("TABLE: strain %, |x| meV, compression gap meV, tension gap meV")
for s in (0.001, 0.002, 0.005, 0.01, 0.02):
    print(f"{100*s:.1f}  {orbital_splitting(-s):.2f}  "
          f"{numerical_gap(-s):.2f}  {numerical_gap(s):.2f}")
print("EFFECTS OUTSIDE THE BULK MODEL")
print(f"confinement addition to x = {x_confine:.2f} meV")
print(f"n=1 film gap, compression = {abs(film_gap[-STRAIN]):.2f} meV")
print(f"n=1 film gap, tension = {abs(film_gap[STRAIN]):.2f} meV")
print(f"heavy-hole n=1 to n=2 spacing = {hh_spacing:.2f} meV")
print(f"thermal energy at 300 K = {thermal:.2f} meV")
print(f"hydrogenic exciton binding, isotropic hole mass = {exciton:.1f} meV")
for d in (14.0, 20.0):
    print(f"compression gap if Delta = {d:.0f} meV: "
          f"{numerical_gap(-STRAIN, delta=d):.2f} meV")
print(f"allowance, spin-orbit change of 5 x strain = "
      f"{5*STRAIN*limit:.2f} meV")
print(f"force-balance critical thickness = {critical:.1f} nm")
print("all tests passed")
```

Running it gives:

```
INPUTS: rough typical values for cubic GaN
spin-orbit splitting Delta = 17.0 meV
deformation potential b = -2.00 eV
C11, C12 = 290, 155 GPa
lattice constant = 0.45 nm
Luttinger gamma1, gamma2 = 2.70, 0.75
electron, hole mass = 0.19, 0.80 m0
relative permittivity = 9.7
film thickness = 15.0 nm
strain magnitude = 0.50 %
BULK RESULTS
normal strain in compression = 0.534 %
x in compression = 62.07 meV; x/Delta = 3.65
R in compression = 58.64 meV
R in tension = 69.61 meV
gap in compression = 10.22 meV
gap in tension = 57.34 meV
saturation value 2 Delta/3 = 11.33 meV
fraction of limit reached = 0.901
Z weight of E+ band, compression = 0.0190
Z weight of E+ band, tension = 0.9866
x/Delta for 90 % of limit = 3.60
compression for 90 % of limit = 0.493 %
TABLE: strain %, |x| meV, compression gap meV, tension gap meV
0.1  12.41  6.01  9.79
0.2  24.83  8.42  21.14
0.5  62.07  10.22  57.34
1.0  124.14  10.79  118.96
2.0  248.28  11.07  242.86
EFFECTS OUTSIDE THE BULK MODEL
confinement addition to x = 7.52 meV
n=1 film gap, compression = 10.34 meV
n=1 film gap, tension = 49.93 meV
heavy-hole n=1 to n=2 spacing = 6.02 meV
thermal energy at 300 K = 25.85 meV
hydrogenic exciton binding, isotropic hole mass = 22.2 meV
compression gap if Delta = 14 meV: 8.58 meV
compression gap if Delta = 20 meV: 11.77 meV
allowance, spin-orbit change of 5 x strain = 0.28 meV
force-balance critical thickness = 17.1 nm
all tests passed
```
